# Overlap of Residual Precursor and Co-reactant in a Stirred Deposition Reactor: verification in Python

```python
# Result under test: in a stirred reactor with residence time tau, precursor A
# (A0 when its feed stops) is purged for t_p; then co-reactant B is fed at B0.
# Overlap: integral of A*B dt = A0*B0*tau*exp(-t_p/tau)/2 for a long B feed.
# Simulations use A0 = B0 = 1 and seconds; the example restores the units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

# ---------- example inputs (rough typical or round values) ----------
torr = const.atm / 760
pressure, temperature = 1.0 * torr, 473.0
radius, gap = 0.10, 0.02                     # m
flow_sccm = 200.0
partial_a, partial_b = 0.1 * torr, 0.1 * torr
t_purge, t_pulse, t_valve = 1.0, 0.5, 0.02   # s
site_density = 4e18                          # m^-2
wall_fraction, tau_wall = 0.01, 1.0          # memory / gas content, s
diam_a, diam_b = 0.5e-9, 0.35e-9             # collision diameters, m
mass_a, mass_b, mass_n2 = [m * const.atomic_mass for m in (72.09, 18.02, 28.01)]

kT = const.k * temperature
volume = np.pi * radius**2 * gap
flow = flow_sccm * 1e-6 / 60 * (const.atm / pressure) * (temperature / 273.15)
tau = volume / flow
conc_a, conc_b = partial_a / kT, partial_b / kT


def simulate(segments, k=0.0, wall=0.0, sites=0.0, k_site=0.0):
    """Integrate the balances; segments = [(duration, feed of local time)]."""
    state = np.array([1.0, 0.0, 0.0, wall, sites])
    for duration, feed in segments:
        def rhs(t, y):
            a, b, _, w, free = y
            loss = k * a * b
            uptake = k_site * b * free
            return [-a / tau - loss + w / tau_wall,
                    (feed(t) - b) / tau - loss - uptake,
                    a * b, -w / tau_wall, -uptake]
        sol = solve_ivp(rhs, (0, duration), state, method="LSODA",
                        rtol=1e-10, atol=1e-15)
        assert sol.success
        state = sol.y[:, -1]
    return state


def off(t):
    return 0.0


def on(t):
    return 1.0


long_time = 30 * tau

# ---------- main law, over several purge times ----------
for purge in (0.3 * tau, 2 * tau, t_purge):
    numeric = simulate([(purge, off), (long_time, on)])[2]
    assert abs(numeric / (0.5 * tau * np.exp(-purge / tau)) - 1) < 1e-6
residual = np.exp(-t_purge / tau)
base = 0.5 * tau * residual
numeric_base = simulate([(t_purge, off), (long_time, on)])[2]

# B present at full strength at once: the overlap doubles
instant = quad(lambda s: residual * np.exp(-s / tau), 0, long_time)[0]
assert abs(instant / numeric_base - 2) < 1e-6

# position and height of the maximum of A*B
products = []
for s in (0.95, 1.0, 1.05):
    y = simulate([(t_purge, off), (s * tau * np.log(2), on)])
    products.append(y[0] * y[1])
assert products[1] > max(products[0], products[2])
assert abs(products[1] / (residual / 4) - 1) < 1e-6

# ---------- finite pulse, slow valve and an arbitrary feed ----------
pulse_factor = 1 - np.exp(-t_pulse / tau)
pulse_numeric = simulate([(t_purge, off), (t_pulse, on), (long_time, off)])[2]
assert abs(pulse_numeric / (base * pulse_factor) - 1) < 1e-6
valve_factor = tau / (tau + t_valve)
valve_numeric = simulate([(t_purge, off),
                          (long_time, lambda s: 1 - np.exp(-s / t_valve))])[2]
assert abs(valve_numeric / (base * valve_factor) - 1) < 1e-6


def wavy(s):
    return np.sin(3 * s / tau)**2


wavy_numeric = simulate([(t_purge, off), (long_time, wavy)])[2]
half_rule = 0.5 * residual * quad(lambda s: wavy(s) * np.exp(-s / tau),
                                  0, long_time, limit=300)[0]
assert abs(wavy_numeric / half_rule - 1) < 1e-6

# ---------- purge time for a chosen reduction ----------
reduction = 1e-4
purge_needed = tau * np.log(1 / reduction)
ratio = (simulate([(purge_needed, off), (long_time, on)])[2]
         / simulate([(long_time, on)])[2])
assert abs(ratio / reduction - 1) < 1e-5

# ---------- depletion by a one-to-one gas reaction ----------
short = 0.5 * tau
a_short = np.exp(-0.5)
ideal = 0.5 * tau * a_short
slope = (5 + a_short) / 6
for strength in (0.03, 0.3, 1.0):
    value = simulate([(short, off), (long_time, on)], k=strength / tau)[2]
    assert ideal * (1 - strength * slope) < value < ideal
weak = 1e-3
value = simulate([(short, off), (long_time, on)], k=weak / tau)[2]
assert abs((1 - value / ideal) / (weak * slope) - 1) < 5e-3  # next order in k
fast_k = 1000 / tau
reacted = fast_k * simulate([(5 * tau, off), (long_time, on)], k=fast_k)[2]
assert 0.9 * np.exp(-5) < reacted < np.exp(-5)

reduced_ab = mass_a * mass_b / (mass_a + mass_b)
speed = np.sqrt(8 * kT / (np.pi * reduced_ab))
k_collision = np.pi * ((diam_a + diam_b) / 2)**2 * speed
depletion_limit = 0.1
probability = depletion_limit * 6 / (
    k_collision * tau * (5 * conc_b + conc_a * residual))
barrier = -kT * np.log(probability) / const.e

# ---------- uptake of B by the surface ----------
area = 2 * np.pi * radius**2 + 2 * np.pi * radius * gap
uptake_ratio = site_density * area / (conc_b * volume)
uptake_factor = np.exp(-uptake_ratio)
for k_site in (1 / tau, 30 / tau, 3000 / tau):
    uptake_numeric = simulate([(t_purge, off), (long_time, on)],
                              sites=uptake_ratio, k_site=k_site)[2] / base
    assert uptake_factor < uptake_numeric < 1
assert abs(uptake_numeric - uptake_factor) < 5e-3  # finite uptake rate
deposit_limit = conc_a * residual * volume / (site_density * area)

# ---------- slow release of A from walls ----------
amplitude = wall_fraction * tau / (tau_wall - tau)
slow_part = (amplitude * np.exp(-t_purge / tau_wall) * tau_wall
             / (1 + tau / tau_wall) * (1 - np.exp(-t_pulse / tau_wall)))
fast_part = base * pulse_factor * (1 - amplitude)
wall_numeric = simulate([(t_purge, off), (t_pulse, on), (long_time, off)],
                        wall=wall_fraction)[2]
assert abs(wall_numeric / (slow_part + fast_part) - 1) < 1e-6
wall_sites = wall_fraction * conc_a * volume / (site_density * area)

# ---------- showerhead flow: survival without lateral mixing ----------
count = 4000
start = radius * np.sqrt((np.arange(count) + 0.5) / count)


def radial_speed(t, r):
    injected_inside = flow * (r / radius)**2
    return injected_inside / (2 * np.pi * r * gap)


for multiple in (1.0, 3.0):
    tracks = solve_ivp(radial_speed, (0, multiple * tau), start, rtol=1e-8,
                       atol=1e-12)
    survival = np.mean(tracks.y[:, -1] < radius)
    assert abs(survival - np.exp(-multiple)) < 1e-3  # finite tracer count


# ---------- incomplete mixing across the gap ----------
def diffusion(mass, diameter):
    """Hard-sphere diffusion coefficient in nitrogen."""
    mu = mass * mass_n2 / (mass + mass_n2)
    d = (diameter + 0.37e-9) / 2
    return 3 / (8 * (pressure / kT) * d**2) * np.sqrt(kT / (2 * np.pi * mu))


def gap_modes(diff, cells):
    """Decay rates and mode profiles of an initially uniform gas."""
    dz = gap / cells
    face = np.linspace(0, 1, cells + 1)
    down = 3 * face**2 - 2 * face**3         # downward flow / inlet flow
    matrix = np.zeros((cells, cells))
    for i in range(1, cells):                # interior faces
        upper = diff / dz + gap / tau * down[i] / 2
        lower = -diff / dz + gap / tau * down[i] / 2
        matrix[i - 1, i] += upper / dz
        matrix[i - 1, i - 1] += lower / dz
        matrix[i, i] -= upper / dz
        matrix[i, i - 1] -= lower / dz
    matrix -= np.diag(np.diff(down) * cells / tau)
    rates, vectors = np.linalg.eig(-matrix)
    weights = np.linalg.solve(vectors, np.ones(cells))
    return rates, vectors * weights


def gap_overlap(diff_a, diff_b, cells):
    """Overlap / stirred law at the wafer and averaged; slowest A rate."""
    rate_a, mode_a = gap_modes(diff_a, cells)
    rate_b, mode_b = gap_modes(diff_b, cells)
    mode_a = mode_a * np.exp(-rate_a * t_purge)
    kernel = 1 / (rate_a[:, None] + rate_b[None, :])
    profile = (mode_a @ (1 / rate_a)
               - np.sum((mode_a @ kernel) * mode_b, axis=1)).real / base
    return profile[0], profile.mean(), rate_a.real.min() * tau


diff_a, diff_b = diffusion(mass_a, diam_a), diffusion(mass_b, diam_b)
wafer_ratio, mean_ratio, slow_rate = gap_overlap(diff_a, diff_b, 100)
coarse = gap_overlap(diff_a, diff_b, 50)
assert abs(coarse[0] / wafer_ratio - 1) < 5e-3      # grid convergence
mixed = gap_overlap(1000 * diff_a, 1000 * diff_b, 60)
assert max(abs(mixed[0] - 1), abs(mixed[1] - 1)) < 1e-2
mix_time = gap**2 / (np.pi**2 * diff_a)
path = 1 / (np.sqrt(2) * np.pi * (0.37e-9)**2 * pressure / kT)

# ---------- printed example ----------
overlap = conc_a * conc_b * base * 1e-12
print(f"Total pressure: {pressure/torr:.1f} Torr")
print(f"Temperature: {temperature:.0f} K")
print(f"Reactor radius: {radius*100:.0f} cm; gap: {gap*100:.0f} cm")
print(f"Total flow: {flow_sccm:.0f} sccm")
print(f"Partial pressures A0, B0: {partial_a/torr:.2f}, {partial_b/torr:.2f} Torr")
print(f"Purge time: {t_purge:.2f} s; B pulse: {t_pulse:.2f} s")
print(f"Reactor volume: {volume*1e6:.1f} cm3")
print(f"Volumetric flow at reactor conditions: {flow*1e6:.0f} cm3/s")
print(f"Residence time tau: {tau:.4f} s")
print(f"Purge time / tau: {t_purge/tau:.3f}")
print(f"A0 concentration: {conc_a*1e-6:.3e} cm^-3")
print(f"B0 concentration: {conc_b*1e-6:.3e} cm^-3")
print(f"Residual fraction exp(-t_p/tau): {residual:.3e}")
print(f"Residual A concentration: {conc_a*residual*1e-6:.3e} cm^-3")
print(f"Overlap, long feed, formula: {overlap:.3e} cm^-6 s")
print(f"Overlap, long feed, simulation: {conc_a*conc_b*numeric_base*1e-12:.3e} cm^-6 s")
print(f"Overlap, long feed: {partial_a*partial_b*base/torr**2:.3e} Torr^2 s")
print(f"Time of peak product after switch-on: {tau*np.log(2):.4f} s")
print(f"Instant-B overlap / true overlap: {instant/numeric_base:.4f}")
print(f"Finite-pulse factor: {pulse_factor:.4f}")
print(f"Overlap for the finite pulse: {overlap*pulse_factor:.3e} cm^-6 s")
print(f"Valve time: {t_valve*1000:.0f} ms; valve factor: {valve_factor:.4f}")
print(f"Purge time for overlap reduction to {reduction:.0e}: {purge_needed:.3f} s")
print(f"Assumed site density: {site_density*1e-4:.1e} cm^-2")
print(f"Exposed area: {area*1e4:.0f} cm2")
print(f"Surface sites / B0 gas content: {uptake_ratio:.3f}")
print(f"Lowest long-feed overlap factor from uptake of one B per site: {uptake_factor:.3f}")
print(f"Simulated factor for fast B uptake: {uptake_numeric:.3f}")
print(f"Largest deposit from residual A gas: {100*deposit_limit:.3f} % of sites")
print(f"Wall memory: {100*wall_fraction:.1f} % of A0 gas content")
print(f"Wall memory as share of surface sites: {100*wall_sites:.2f} %")
print(f"Wall release time: {tau_wall:.1f} s")
print(f"Overlap with / without wall memory: {wall_numeric/pulse_numeric:.2f}")
print(f"Collision diameters A, B: {diam_a*1e9:.2f}, {diam_b*1e9:.2f} nm")
print(f"Diffusion coefficients A, B: {diff_a*1e4:.0f}, {diff_b*1e4:.0f} cm2/s")
print(f"Mixing time across gap for A: {mix_time*1000:.2f} ms")
print(f"Nitrogen mean free path: {path*1e6:.0f} um")
print(f"Slowest purge rate times tau, real gap: {slow_rate:.4f}")
print(f"Overlap at wafer / stirred law: {wafer_ratio:.3f}")
print(f"Gap-averaged overlap / stirred law: {mean_ratio:.3f}")
print(f"A-B collision rate constant: {k_collision*1e6:.2e} cm3/s")
print(f"Reaction probability for {100*depletion_limit:.0f} % depletion bound: {probability:.2e}")
print(f"Equivalent barrier, unit steric factor: {barrier:.3f} eV")
print("verified")
```

Running it gives:

```
Total pressure: 1.0 Torr
Temperature: 473 K
Reactor radius: 10 cm; gap: 2 cm
Total flow: 200 sccm
Partial pressures A0, B0: 0.10, 0.10 Torr
Purge time: 1.00 s; B pulse: 0.50 s
Reactor volume: 628.3 cm3
Volumetric flow at reactor conditions: 4387 cm3/s
Residence time tau: 0.1432 s
Purge time / tau: 6.982
A0 concentration: 2.042e+15 cm^-3
B0 concentration: 2.042e+15 cm^-3
Residual fraction exp(-t_p/tau): 9.286e-04
Residual A concentration: 1.896e+12 cm^-3
Overlap, long feed, formula: 2.772e+26 cm^-6 s
Overlap, long feed, simulation: 2.772e+26 cm^-6 s
Overlap, long feed: 6.650e-07 Torr^2 s
Time of peak product after switch-on: 0.0993 s
Instant-B overlap / true overlap: 2.0000
Finite-pulse factor: 0.9695
Overlap for the finite pulse: 2.687e+26 cm^-6 s
Valve time: 20 ms; valve factor: 0.8775
Purge time for overlap reduction to 1e-04: 1.319 s
Assumed site density: 4.0e+14 cm^-2
Exposed area: 754 cm2
Surface sites / B0 gas content: 0.235
Lowest long-feed overlap factor from uptake of one B per site: 0.790
Simulated factor for fast B uptake: 0.792
Largest deposit from residual A gas: 0.395 % of sites
Wall memory: 1.0 % of A0 gas content
Wall memory as share of surface sites: 4.25 %
Wall release time: 1.0 s
Overlap with / without wall memory: 4.28
Collision diameters A, B: 0.50, 0.35 nm
Diffusion coefficients A, B: 171, 339 cm2/s
Mixing time across gap for A: 2.37 ms
Nitrogen mean free path: 81 um
Slowest purge rate times tau, real gap: 1.0026
Overlap at wafer / stirred law: 0.992
Gap-averaged overlap / stirred law: 0.979
A-B collision rate constant: 4.73e-10 cm3/s
Reaction probability for 10 % depletion bound: 8.68e-07
Equivalent barrier, unit steric factor: 0.569 eV
verified
```
